**Multipole polarizabilities and dispersion coefficients of quantum Drude oscillators**

A quantum Drude oscillator is a particle of charge $-q$ and mass $m$ bound with frequency $\omega$ to a clamped core of charge $+q$, and with $s=\hbar/2m\omega$ its $2^l$-pole polarizability is $\alpha_l(iu)=\alpha_l(l\omega)^2/[(l\omega)^2+u^2]$, $\alpha_l=(q^2/m\omega^2)[(2l-1)!!/l]s^{l-1}$. Two identical oscillators at distance $R$ have $E\sim-C_6/R^6-C_8/R^8-C_{10}/R^{10}$ with $C_6=\tfrac34\alpha_1^2\hbar\omega$, $C_8=5(\hbar/m\omega)C_6$ and $C_{10}=\tfrac{245}{8}(\hbar/m\omega)^2C_6$. The program asserts symbolically that $r^lP_l(\cos\theta)$ times the ground state is an eigenstate, and it compares $\alpha_l(iu)$ for $l\le4$ with sums over states from a Cartesian grid diagonalization, $\alpha_1$ and $\alpha_2$ with finite-field energies, and the separate multipole pieces with Casimir–Polder quadrature. Exact rational Rayleigh–Schrödinger theory on the binomial expansion of the four Coulomb terms is asserted to give these coefficients for two like pairs and the general formula for one unlike pair; for the like pairs it is also asserted to give no terms at $R^{-7}$ and $R^{-9}$, a repulsive third-order term at $R^{-11}$ and the fourth-order term $-\tfrac{45}{64}\alpha_1^4\hbar\omega/R^{12}$. With the Coulomb interaction unexpanded, the program asserts the closed form of the first-order energy, the agreement of the second-order dispersion energy with the suitably truncated series, and the eventual growth of the terms. For $q=1$, $m=0.5$, $\hbar\omega=0.5$ in atomic units the output shows $\alpha_1,\alpha_2,\alpha_3=8,24,160$ and $C_6,C_8,C_{10}=24,480,11760$, and the three terms give $0.994$ of the second-order dispersion energy at $R=12$ bohr.

## Verification by program

```python
# Quantum Drude oscillator (QDO): charge -q, mass m, frequency w, clamped core +q.
# Atomic units, hbar = 1, s = hbar/(2 m w), S_l = r^l P_l(cos theta), Q_l = -q S_l.
# Under test:
#  alpha_l(iu) = alpha_l (l w)^2/((l w)^2+u^2), alpha_l = q^2/(m w^2) (2l-1)!!/l s^(l-1)
#  E(R) ~ -C6/R^6 - C8/R^8 - C10/R^10, C6 = (3/4) alpha_1^2 hbar w,
#  C8 = 5 (hbar/m w) C6, C10 = (245/8)(hbar/m w)^2 C6, and the piece
#  C(l1,l2) = g^2 (2L-1)!! binom(L,l1) s1^l1 s2^l2/(l1 w1+l2 w2), L=l1+l2, g=q1 q2.
import numpy as np, sympy as sp
from fractions import Fraction as Fr
from math import comb, pi, sqrt, exp, erfc
from scipy.integrate import quad
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants as pc

def dfact(n):
    return 1 if n <= 0 else n*dfact(n-2)
q, m, w = Fr(1), Fr(1, 2), Fr(1, 2)
s, ell2 = 1/(2*m*w), 1/(m*w)
alpha = lambda l: q*q/(m*w*w)*Fr(dfact(2*l-1), l)*s**(l-1)
def piece(l1, l2, s1, w1, s2, w2):
    return dfact(2*(l1+l2)-1)*comb(l1+l2, l1)*s1**l1*s2**l2/(l1*w1+l2*w2)
C2nd = lambda L: q**4*dfact(2*L-1)*(2**L-2)*s**L/(L*w)
qf, mf, wf, sf = map(float, (q, m, w, s))

# ---- symbolic: action of H on polynomial times Gaussian
x, y, z = sp.symbols('x y z'); M, O = sp.symbols('M O', positive=True)
r2 = x*x+y*y+z*z; t = sp.Symbol('t')
S = lambda l: sp.expand(sum(c*z**k*r2**((l-k)//2) for (k,), c in sp.Poly(sp.legendre(l, t), t).terms()))
lap = lambda f: sum(sp.diff(f, v, 2) for v in (x, y, z))
gs = sp.exp(-M*O*r2/2)
Hred = lambda P: sp.expand(sp.expand(-lap(P*gs)/(2*M)/gs) + (M*O**2*r2/2-3*O/2)*P)
P = x**3*y*z**2+x*z**4
assert sp.expand(Hred(P)-O*sum(v*sp.diff(P, v) for v in (x, y, z))+lap(P)/(2*M)) == 0
for l in range(1, 5):
    assert sp.expand(Hred(S(l))-l*O*S(l)) == 0
assert sp.expand(Hred(z**2)-2*O*z**2) != 0      # a non-harmonic polynomial fails

# ---- moments by quadrature
rad = lambda r, v: 4*pi*r*r*np.exp(-r*r/(2*v))/(2*pi*v)**1.5
for l in range(1, 6):
    ang = quad(lambda c: float(sp.legendre(l, c))**2/2, -1, 1)[0]
    assert abs(ang*quad(lambda r: r**(2*l)*rad(r, sf), 0, 40)[0]/(dfact(2*l-1)*sf**l)-1) < 1e-9

# ---- Cartesian sinc-grid diagonalization, sum over product states
h = 0.3; idx = np.arange(-60, 61); X = h*idx; D = idx[:, None]-idx[None, :]
T = np.where(D == 0, pi**2/3, 2.0*(-1.0)**D/np.where(D == 0, 1, D)**2)/(2*mf*h*h)
V0 = 0.5*mf*wf**2*X**2
e1, U = np.linalg.eigh(T+np.diag(V0)); ns = 12
mom = [U[:, :ns].T@(X**k*U[:, 0]) for k in range(5)]
de = e1[:ns]-e1[0]
dE = (de[:, None, None]+de[None, :, None]+de[None, None, :]).ravel()[1:]
def weights(poly):
    a = sum(float(c)*np.einsum('i,j,k->ijk', mom[i], mom[j], mom[k])
            for (i, j, k), c in sp.Poly(poly, x, y, z).terms())
    return qf**2*a.ravel()[1:]**2
wt = {l: weights(S(l)) for l in range(1, 5)}
agrid = lambda l, u: np.sum(2*dE*wt[l]/(dE**2+u*u))
for l in range(1, 5):
    for u in (0.0, 0.3, 2.0):
        assert abs(agrid(l, u)/(float(alpha(l))*(l*wf)**2/((l*wf)**2+u*u))-1) < 1e-9
    assert wt[l][abs(dE-l*wf) > 1e-6].sum() < 1e-12*wt[l].sum()
assert abs(np.sum(2*weights(sp.sqrt(3)*x*z)/dE)/float(alpha(2))-1) < 1e-9   # isotropy
e0 = lambda extra: np.linalg.eigvalsh(T+np.diag(V0+extra))[0]
E1f = lambda G: e0(qf*G*X)
E2f = lambda G: e0(qf*G*X**2)+2*e0(-qf*G*X**2/2)
ff = [-(f(G)+f(-G)-2*f(0))/G**2 for f, G in ((E1f, 1e-2), (E2f, 2e-4))]
assert abs(ff[0]/float(alpha(1))-1) < 1e-8
assert abs(ff[1]/float(alpha(2))-1) < 2e-5      # O(G^2) error of the second difference
cp = lambda a, b: comb(2*(a+b), 2*a)/(2*pi)*quad(lambda u: agrid(a, u)*agrid(b, u), 0, np.inf, epsrel=1e-11)[0]
for a, b in ((1, 1), (1, 2), (1, 3), (2, 2), (2, 3), (1, 4)):
    assert abs(cp(a, b)/float(q**4*piece(a, b, s, w, s, w))-1) < 1e-8

# ---- exact polynomials in (x1,y1,z1,x2,y2,z2,g)
ONE = {(0,)*7: Fr(1)}
def add(A, B, c=1):
    R = dict(A)
    for k, v in B.items():
        R[k] = R.get(k, 0)+c*v
    return {k: v for k, v in R.items() if v != 0}
def mul(A, B):
    R = {}
    for ka, va in A.items():
        for kb, vb in B.items():
            k = tuple(i+j for i, j in zip(ka, kb)); R[k] = R.get(k, 0)+va*vb
    return {k: v for k, v in R.items() if v != 0}
var = lambda i, c=1: {tuple(int(j == i) for j in range(7)): Fr(c)}
def taylor(d, Lmax):     # 1/|R zhat - d| by the binomial series; entry L goes with R^-(L+1)
    d2 = add(add(mul(d[0], d[0]), mul(d[1], d[1])), mul(d[2], d[2]))
    pz, p2, b = [ONE], [ONE], [Fr(1)]
    for n in range(1, Lmax+1):
        pz.append(mul(pz[-1], d[2])); b.append(b[-1]*(Fr(-1, 2)-n+1)/n)
    for j in range(Lmax//2):
        p2.append(mul(p2[-1], d2))
    out = []
    for L in range(Lmax+1):
        R = {}
        for j in range(L//2+1):
            R = add(R, mul(pz[L-2*j], p2[j]), b[L-j]*comb(L-j, j)*(-2)**(L-2*j))
        out.append(R)
    return out
t12 = taylor([add(var(i), var(i+3), -1) for i in range(3)], 11)
t1 = taylor([var(i) for i in range(3)], 11); t2 = taylor([var(i+3, -1) for i in range(3)], 11)
W = {L+1: mul(var(6), add(add(add(t12[L], t1[L], -1), t2[L], -1), ONE if L == 0 else {})) for L in range(12)}
assert W[1] == {} and W[2] == {}
for L in range(1, 7):
    assert {k[:3]: sp.Rational(v.numerator, v.denominator) for k, v in t1[L].items()} == dict(sp.Poly(S(L), x, y, z).terms())
def avg(A, s1, s2):      # ground-state average, left as a polynomial in g
    R = {}
    for k, v in A.items():
        if any(n % 2 for n in k[:6]): continue
        for i in range(6): v = v*dfact(k[i]-1)*(s1 if i < 3 else s2)**(k[i]//2)
        kk = (0,)*6+(k[6],); R[kk] = R.get(kk, 0)+v
    return {k: v for k, v in R.items() if v != 0}
def lapl(A, axes):
    R = {}
    for k, v in A.items():
        for i in axes:
            if k[i] > 1:
                kk = k[:i]+(k[i]-2,)+k[i+1:]; R[kk] = R.get(kk, 0)+v*k[i]*(k[i]-1)
    return {k: v for k, v in R.items() if v != 0}
def rayleigh(s1, w1, s2, w2, nmax):      # E[n][p] = coefficient of g^p / R^n
    def solve(f):
        P = {}
        for deg in range(max([sum(k[:6]) for k in f]+[0]), 0, -1):
            top = {k: v/(w1*sum(k[:3])+w2*sum(k[3:6])) for k, v in f.items() if sum(k[:6]) == deg}
            P.update(top)
            f = add(add(f, lapl(top, (0, 1, 2)), w1*s1), lapl(top, (3, 4, 5)), w2*s2)
        assert not any(sum(k[:6]) == 0 for k in f)
        return add(P, avg(P, s1, s2), -1)
    psi, E = {0: ONE}, {}
    for n in range(1, nmax+1):
        src = mul(W[n], ONE)
        for k in range(3, n-2): src = add(src, mul(W[k], psi[n-k]))
        E[n] = avg(src, s1, s2)
        if n <= nmax-3:
            f = add({}, src, -1)
            for k in range(1, n+1): f = add(f, mul(E[k], psi[n-k]))
            psi[n] = solve(f)
    return {n: {k[6]: v for k, v in e.items()} for n, e in E.items()}
mB, wB = Fr(3, 4), Fr(2, 5); sB = 1/(2*mB*wB)
for L in range(2, 6):
    parts = [{k: v for k, v in W[L+1].items() if sum(k[:3]) == a} for a in range(L+1)]
    assert parts[0] == {} and parts[L] == {}
    for a in range(1, L):
        assert lapl(parts[a], (0, 1, 2)) == {} and lapl(parts[a], (3, 4, 5)) == {}
        for b in range(1, L):
            got = sum(avg(mul(parts[a], parts[b]), s, sB).values())
            assert got == (dfact(2*L-1)*comb(L, a)*s**a*sB**(L-a) if a == b else 0)
a_ = sp.Symbol('a')
modes = (sp.sqrt(1+2*a_)+sp.sqrt(1-2*a_)+2*sp.sqrt(1+a_)+2*sp.sqrt(1-a_)-6)/2
c4 = sp.series(modes, a_, 0, 5).removeO().coeff(a_, 4); c4 = Fr(int(c4.p), int(c4.q))
assert c4 == Fr(-45, 64)
for mm, ww in ((Fr(3, 7), Fr(5, 3)), (m, w)):
    E = rayleigh(1/(2*mm*ww), ww, 1/(2*mm*ww), ww, 12)
    c6, b2 = Fr(3, 4)*ww/(mm*ww**2)**2, 1/(mm*ww)
    assert all(E[n] == {} for n in (1, 2, 3, 4, 5, 7, 9))
    assert E[6] == {2: -c6} and E[8] == {2: -5*b2*c6} and E[10] == {2: -Fr(245, 8)*b2**2*c6}
    assert set(E[11]) == {3} and E[11][3] > 0 and set(E[12]) == {2, 4}
    assert E[12][4] == c4*ww/(mm*ww**2)**4
assert all(-E[2*L+2][2]*q**4 == C2nd(L) for L in (2, 3, 4, 5))
EU = rayleigh(s, w, sB, wB, 10)
for L in (2, 3, 4):
    assert EU[2*L+2] == {2: -sum(piece(a, L-a, s, w, sB, wB) for a in range(1, L))}
C6, C8, C10 = (-E[n][2]*q**4 for n in (6, 8, 10))

# ---- unexpanded Coulomb interaction
def first_order(R):
    gap = lambda v: quad(lambda r: rad(r, v)*(1/R-1/r), R, R+40, epsabs=0, epsrel=1e-11)[0]
    return qf**2*(2*gap(sf)-gap(2*sf))
for R in (4.0, 12.0):
    assert abs(first_order(R)/(qf**2/R*(2*erfc(R/sqrt(2*sf))-erfc(R/(2*sqrt(sf)))))-1) < 1e-8
def induction_bound(R):
    f = lambda p: erfc(p/sqrt(2*sf))**2/p*(exp(-(R-p)**2/(2*sf))-exp(-(R+p)**2/(2*sf)))
    return 2*qf**4/wf*2*pi*sf/R/(2*pi*sf)**1.5*quad(f, 0, R+20, epsabs=0, epsrel=1e-8, limit=200)[0]
gx, gw = np.polynomial.legendre.leggauss(300)
def disp_full(R, Nmax):
    r = np.concatenate([R*(gx+1)/2, R+(55-R)*(gx+1)/2])
    rt = np.sqrt(np.concatenate([R*gw/2, (55-R)*gw/2])*rad(r, 2*sf))
    tot = 0.0
    for N in range(2, Nmax+1):
        for l in range(N % 2, N+1, 2):
            p = rt*(r/10)**l*eval_genlaguerre((N-l)//2, l+0.5, r*r/(4*sf))
            gl = (np.minimum(r, R)/np.maximum(r, R))**l/np.maximum(r, R)
            tot -= (1-2.0**(1-N))*np.dot(gl*rt, p)**2/np.dot(p, p)/(2*l+1)/(N*wf)
    return qf**4*tot
term = lambda L, R: float(C2nd(L)/Fr(R)**(2*L+2))
full = {R: disp_full(float(R), 60) for R in (12, 16, 20)}
assert abs(disp_full(12.0, 40)/full[12]-1) < 1e-5
assert abs(-sum(term(L, 20) for L in range(2, 16))/full[20]-1) < 1e-8
Lmin = min(range(2, 60), key=lambda L: term(L, 12))
assert 2 < Lmin < 59 and term(59, 12) > term(2, 12)
assert abs(-sum(term(L, 12) for L in range(2, Lmin))/full[12]-1) < 1e-4
rem20 = (-full[20]-sum(term(L, 20) for L in (2, 3, 4)))/term(5, 20)
assert 1 < rem20 < 1.15
assert abs(first_order(12.0)) < 1e-2*term(4, 12) and induction_bound(12.0) < 1e-2*term(4, 12)

# ---- output
eV, A = pc['Hartree energy in eV'][0], pc['Bohr radius'][0]*1e10
print(f"q = {qf} e, m = {mf} m_e, hbar w = {wf} hartree")
print(f"hbar/(m w) = {float(ell2)} bohr^2, s = {sf} bohr^2")
for l in (1, 2, 3, 4):
    print(f"alpha_{l} = {float(alpha(l)):.6f} (formula), {agrid(l, 0):.6f} (grid) bohr^{2*l+1}")
print(f"finite field: alpha_1 = {ff[0]:.4f} bohr^3, alpha_2 = {ff[1]:.3f} bohr^5")
print(f"alpha_2(iu), u = 0.3 hartree: {agrid(2, 0.3):.6f} bohr^5")
print(f"alpha_2^2/(alpha_1 alpha_3) from grid = {agrid(2,0)**2/agrid(1,0)/agrid(3,0):.6f}")
for a, b in ((1, 1), (1, 2), (1, 3), (2, 2)):
    print(f"C({a},{b}) Casimir-Polder = {cp(a, b):.4f} hartree bohr^{2*(a+b)+2}")
for n, c in ((6, C6), (8, C8), (10, C10)):
    print(f"C{n} = {float(c):.4f} hartree bohr^{n} = {float(c)*eV*A**n:.4f} eV A^{n}")
print(f"C8/(C6 hbar/mw) = {C8/C6/ell2}, C10/(C6 (hbar/mw)^2) = {C10/C6/ell2**2}")
print(f"49 C8^2/(40 C6 C10) = {49*C8**2/(40*C6*C10)}")
print(f"R^-11 energy coefficient (3rd order) = +{float(E[11][3]*q**6):.1f} hartree bohr^11")
print(f"  = {E[11][3]*q**6/(alpha(1)**3*w*ell2)} alpha_1^3 hbar w (hbar/mw)")
print(f"C12 2nd order = {float(-E[12][2]*q**4):.1f}, 4th order = {float(-E[12][4]*q**8):.1f} hartree bohr^12")
print(f"C12(2nd)/(C6 (hbar/mw)^3) = {-E[12][2]*q**4/C6/ell2**3}")
for R in (12, 16, 20):
    print(f"R = {R} bohr, energies in hartree:")
    print(f"  -C6/R^6 = {-term(2,R):.4e}, -C8/R^8 = {-term(3,R):.4e}, -C10/R^10 = {-term(4,R):.4e}")
    sm = -sum(term(L, R) for L in (2, 3, 4))
    print(f"  sum = {sm:.4e}, unexpanded E_disp = {full[R]:.4e}, ratio = {sm/full[R]:.5f}")
    print(f"  C6 only / E_disp = {-term(2,R)/full[R]:.4f}")
print(f"R = 12 bohr: R^-11 term = {float(E[11][3]*q**6)/12**11:.3e} hartree")
print(f"R = 12 bohr: first order = {first_order(12.0):.3e} hartree")
print(f"R = 12 bohr: induction bound = {induction_bound(12.0):.2e} hartree")
print(f"R = 12 bohr: smallest term at L = {Lmin}, size {term(Lmin,12):.2e} hartree")
print(f"R = 20 bohr: remainder after C10 / (C12(2nd)/R^12) = {rem20:.4f}")
print(f"unlike partner: q = 1 e, m = {float(mB)} m_e, hbar w = {float(wB)} hartree, s = {float(sB):.6f} bohr^2")
for n in (6, 8, 10):
    print(f"unlike C{n} = {float(-EU[n][2]*q**2):.4f} hartree bohr^{n}")
print("all good")
```

Running it gives:

```
q = 1.0 e, m = 0.5 m_e, hbar w = 0.5 hartree
hbar/(m w) = 4.0 bohr^2, s = 2.0 bohr^2
alpha_1 = 8.000000 (formula), 8.000000 (grid) bohr^3
alpha_2 = 24.000000 (formula), 24.000000 (grid) bohr^5
alpha_3 = 160.000000 (formula), 160.000000 (grid) bohr^7
alpha_4 = 1680.000000 (formula), 1680.000000 (grid) bohr^9
finite field: alpha_1 = 8.0000 bohr^3, alpha_2 = 24.000 bohr^5
alpha_2(iu), u = 0.3 hartree: 22.018349 bohr^5
alpha_2^2/(alpha_1 alpha_3) from grid = 0.450000
C(1,1) Casimir-Polder = 24.0000 hartree bohr^6
C(1,2) Casimir-Polder = 240.0000 hartree bohr^8
C(1,3) Casimir-Polder = 3360.0000 hartree bohr^10
C(2,2) Casimir-Polder = 5040.0000 hartree bohr^10
C6 = 24.0000 hartree bohr^6 = 14.3406 eV A^6
C8 = 480.0000 hartree bohr^8 = 80.3158 eV A^8
C10 = 11760.0000 hartree bohr^10 = 551.0225 eV A^10
C8/(C6 hbar/mw) = 5, C10/(C6 (hbar/mw)^2) = 245/8
49 C8^2/(40 C6 C10) = 1
R^-11 energy coefficient (3rd order) = +11008.0 hartree bohr^11
  = 43/4 alpha_1^3 hbar w (hbar/mw)
C12 2nd order = 362880.0, 4th order = 1440.0 hartree bohr^12
C12(2nd)/(C6 (hbar/mw)^3) = 945/4
R = 12 bohr, energies in hartree:
  -C6/R^6 = -8.0376e-06, -C8/R^8 = -1.1163e-06, -C10/R^10 = -1.8993e-07
  sum = -9.3438e-06, unexpanded E_disp = -9.4008e-06, ratio = 0.99394
  C6 only / E_disp = 0.8550
R = 16 bohr, energies in hartree:
  -C6/R^6 = -1.4305e-06, -C8/R^8 = -1.1176e-07, -C10/R^10 = -1.0696e-08
  sum = -1.5530e-06, unexpanded E_disp = -1.5545e-06, ratio = 0.99902
  C6 only / E_disp = 0.9202
R = 20 bohr, energies in hartree:
  -C6/R^6 = -3.7500e-07, -C8/R^8 = -1.8750e-08, -C10/R^10 = -1.1484e-09
  sum = -3.9490e-07, unexpanded E_disp = -3.9500e-07, ratio = 0.99975
  C6 only / E_disp = 0.9494
R = 12 bohr: R^-11 term = 1.482e-08 hartree
R = 12 bohr: first order = -1.644e-10 hartree
R = 12 bohr: induction bound = 1.49e-13 hartree
R = 12 bohr: smallest term at L = 19, size 1.61e-11 hartree
R = 20 bohr: remainder after C10 / (C12(2nd)/R^12) = 1.1071
unlike partner: q = 1 e, m = 0.75 m_e, hbar w = 0.4 hartree, s = 1.666667 bohr^2
unlike C6 = 22.2222 hartree bohr^6
unlike C8 = 406.5934 hartree bohr^8
unlike C10 = 9123.8390 hartree bohr^10
all good
```
